The hard-wall assumption in mode counting

Summary
The count of open modes in a metal wire contains a surface term, −k_F P/4π, that comes from forcing the wavefunction to vanish at the wall. A wall of finite height lets the wavefunction leak out and adds modes. In the model metal line below, of radius 1 nm, the smoothed count rises from 20.0 to 24.1 per spin.

The result
A uniform waveguide has subbands E_n(k) = ε_n + ħ²k²/2m, where k is the wavenumber along the wire and ε_n is the energy of the transverse state n. A mode is open at the Fermi energy E_F if ε_n < E_F. Energies are measured from the potential minimum inside the guide, k_F = √(2mE_F)/ħ, and N counts modes per spin. Int means the integer part, and E_F is taken off the thresholds.

• Hard-wall strip of width W: ε_n = ħ²π²n²/2mW² with n = 1, 2, …, so N = Int(k_F W/π).
• Parabolic confinement: ε_n = ħω₀(n + 1/2) with n = 0, 1, …, so N = Int(E_F/ħω₀ + 1/2).
• Hard-wall wire with cross-section area A and smooth perimeter P: the smoothed count is ⟨N⟩ = k_F²A/4π − k_F P/4π + O(1).

Smoothing means replacing a staircase by its local average. Over one step, Int(x) averages to x − 1/2.

Where the assumption enters
Take a flat piece of wall and let x be the distance from it into the metal. A transverse state with normal wavenumber q has the form sin(qx + δ). A hard wall demands that this vanish at x = 0, so δ = 0. That is the whole content of the assumption.

Now give the wall a finite height U > E_F, with the same mass m on both sides. Outside, the state decays as exp(−κ|x|), with κ = √(q₀² − q²) and q₀ = √(2mU)/ħ. Continuity of the wavefunction and its slope gives q cot δ = κ, hence

  δ(q) = arcsin(q/q₀).

The phase is positive: the wavefunction behaves as if the wall had moved outwards.

For a film or strip of thickness L with two such walls, the allowed q satisfy

  qL + 2δ(q) = πn, n = 1, 2, …

The left side grows with q, so the number of states with q below Q is Int[(QL + 2δ(Q))/π]. Its smoothed value is

  QL/π + 2[δ(Q)/π − 1/4].

The first term belongs to the interior. Each wall contributes δ(Q)/π − 1/4. For a strip, setting L = W and Q = k_F gives the corrected count N = Int[(k_F W + 2 arcsin(k_F/q₀))/π].

The correction for a wire
To leading order in size, a smooth perimeter acts as a flat wall of length P. The wavenumber t along the wall has P/2π allowed values per unit interval, and an open mode must have q below Q = √(k_F² − t²). The surface part of the count is therefore

  (P/2π) ∫ dt [δ(Q)/π − 1/4], with t from −k_F to k_F.

The −1/4 gives −k_F P/4π, the hard-wall term. The phase gives the correction. With t = k_F cos θ and s = k_F/q₀ = √(E_F/U),

  ΔN = (k_F P/π²) I(s),
  I(s) = ∫ dθ sin θ arcsin(s sin θ), with θ from 0 to π/2.

For small s the arcsine can be replaced by its argument, and I(s) → πs/4. This yields the first correction:

  ΔN₁ = k_F P s/4π = k_F² P/(4πq₀).

It has a simple reading. To first order in 1/q₀, widening the cross-section by 1/q₀ all round adds an area P/q₀, and the area term k_F²A/4π then grows by ΔN₁.

Integrating by parts gives the surface correction for any s between 0 and 1:

  I(s) = [E(s²) − (1 − s²)K(s²)]/s.

Here K(s²) = ∫dθ/√(1 − s² sin²θ) and E(s²) = ∫dθ √(1 − s² sin²θ), both from 0 to π/2. A curvature term has the form of the integral of 1/R along the perimeter, R being the local radius of curvature, times a function of s. For a circle that integral is 2π whatever the radius, so this term belongs to the O(1) remainder.

How large it is in a thin metal line
Consider a model interconnect: a round metal line of radius a = 1 nm in an insulating dielectric. The assumed parameters are k_F = 10 nm⁻¹, a barrier B = 3 eV from the Fermi level to the conduction-band edge of the dielectric, and the free-electron mass on both sides. The value of k_F is held fixed when the wall is changed. Then:

• E_F = 3.81 eV and U = E_F + B = 6.81 eV
• s = 0.748 and 1/q₀ = 0.0748 nm
• area term: 25.0
• hard-wall surface term: −5.00
• first correction ΔN₁: +3.74
• full surface correction ΔN: +4.08

The finite wall thus cancels 82 percent of the hard-wall surface term. This fraction is 4I(s)/π. It does not depend on the radius, so a thicker line of the same materials has the same fractional cancellation. The correction relative to the area term, in contrast, falls as 1/a.

The fraction grows with s and reaches one when B = 0.311 E_F. Below that barrier height the surface term changes sign, and the surface adds modes instead of removing them.

If every open mode transmits perfectly, the zero-temperature linear-response resistance with both spins is h/(2e²N). Inserting the smoothed counts without their O(1) terms gives 645 Ω for the hard wall and 536 Ω for the finite wall.

Check against the integer count
A round wire can be counted mode by mode. For angular number ℓ = 0, 1, 2, …, a hard-wall mode opens when J_ℓ(k_F a) = 0. With the finite wall it opens when

  k_F J_{ℓ+1}(k_F a) K_ℓ(κa) = κ K_{ℓ+1}(κa) J_ℓ(k_F a),

with κ = √(2mB)/ħ, the decay constant at q = k_F. Here K_ℓ is the modified Bessel function. Each opening with ℓ > 0 counts twice, for the two senses of rotation. At fixed E_F, widening the wire lowers all transverse levels, so N is the number of openings passed as the radius grows from zero to a.

At a = 1 nm this gives 21 modes for the hard wall and 23 for the finite wall. A single radius sits somewhere on each staircase, so this difference need not equal ΔN. Averaging both staircases over radii from 0.7 to 1.3 nm, with the openings located on a grid of one fiftieth of a, gives a mean increase of 4.00 modes. The surface formula gives 4.08 at the mean radius.

What to remember
• Use δ = 0 when the wall is to be hard; use δ = arcsin(q/q₀) for a step of finite height.
• The first correction is the increase of the area term, to first order in 1/q₀, when the wire is widened by 1/q₀ all round.
• ΔN describes the smoothed count. For the integer N of one particular wire, solve the matching condition.